# Depolarisation shift of intersubband absorption in a doped quantum well

## 1. A layer of bound charges

Take a layer of thickness $\ell$, normal to $z$, holding $N$ electrons per unit area against a fixed neutralising background. Each electron has mass $m$ and is bound by a spring of angular frequency $\omega_0$. Let all electrons move by the same small distance $\zeta$ along $z$. The polarisation inside the layer is $-eN\zeta/\ell$, with electron charge $-e$.

Let $F$ be the optical field just outside the layer and $\varepsilon$ the absolute permittivity of the host. The normal component of $D$ is continuous, so the inner field $F_{\rm in}$ obeys

$$\varepsilon F_{\rm in}-\frac{eN\zeta}{\ell}=\varepsilon F,\qquad F_{\rm in}=F+\frac{eN\zeta}{\varepsilon\ell}.$$

The equation of motion $m\ddot\zeta=-m\omega_0^2\zeta-eF_{\rm in}$ becomes

$$m\ddot\zeta=-\left(m\omega_0^2+\frac{e^2N}{\varepsilon\ell}\right)\zeta-eF .$$

The displaced charge pulls itself back, which stiffens the spring:

$$\omega^2=\omega_0^2+\frac{e^2N}{\varepsilon m\ell}. \tag{1}$$

Light prescribes $F$, so it finds the stiffened resonance. The quantum calculation replaces the spring by a subband transition and determines $\ell$.

## 2. Model and result

The static Hamiltonian contains the well and the self-consistent Hartree potential of electrons and donors. Its real, normalised orbitals along $z$ are $\phi_1,\phi_2,\ldots$, and $E_{21}=E_2-E_1>0$. One effective mass applies everywhere, so the subbands are parallel and every vertical transition $1\to2$ costs $E_{21}$. The sheet densities are $N_1$ and $N_2$, with $\Delta N=N_1-N_2$. The light has a field component along $z$. Its in-plane wavelength is much longer than the layer thickness, and long enough for the transitions to count as vertical.

Electrons respond to the external field plus the Hartree field of the density they displace. Exchange and correlation in the response, the source of excitonic corrections, are left out. With two subbands the absorption line then lies at $\tilde E$, where

$$\boxed{\tilde E^2=E_{21}^2+\frac{2\,\Delta N\,e^2S}{\varepsilon}E_{21}} \tag{2}$$

$$S=\int P^2\,dz,\qquad P(z)=\int_{-\infty}^{z}\phi_1\phi_2\,dz' . \tag{3}$$

$S$ is a length. The bare spacing $E_{21}$ belongs to the static Hartree potential at the actual density, not to the empty well.

## 3. Derivation

**Density response.** Let $\delta V(z)e^{-i\omega t}$ be the total perturbing potential energy and $M=\langle2|\delta V|1\rangle$. For one in-plane state with occupations $f_1,f_2$, the equation $i\hbar\dot\rho=[H,\rho]$ gives, to first order,

$$(\hbar\omega-E_{21})\rho_{21}=M(f_1-f_2),$$
$$(\hbar\omega+E_{21})\rho_{12}=-M(f_1-f_2).$$

The populations do not change at this order, because the diagonal elements of $[\delta V,\rho_0]$ vanish for diagonal $\rho_0$. Summing over in-plane states and spin, per unit area, turns $f_1-f_2$ into $\Delta N$. The density change is $\delta n=A\,\phi_1\phi_2$, where $A$ is the sum of both coherences:

$$A=\Delta N\,M\left[\frac1{\hbar\omega-E_{21}}-\frac1{\hbar\omega+E_{21}}\right]
=\frac{2\,\Delta N\,E_{21}M}{(\hbar\omega)^2-E_{21}^2}. \tag{4}$$

**Induced potential.** The electrostatic potential $\Phi$ of the charge $-e\,\delta n$ satisfies $\varepsilon\Phi''=e\,\delta n$. The electron energy $U=-e\Phi$ therefore satisfies

$$U''=-\frac{e^2}{\varepsilon}\delta n,\qquad
U(z)=-\frac{e^2}{2\varepsilon}\int|z-z'|\,\delta n(z')\,dz', \tag{5}$$

since $|z|''=2\delta(z)$. This is the long-wavelength limit of the layer interaction at in-plane wavevector $q$:

$$\frac{e^2}{2\varepsilon q}e^{-q|z-z'|}=\frac{e^2}{2\varepsilon}\left(\frac1q-|z-z'|+\ldots\right).$$

The $1/q$ term contributes nothing, because orthogonality gives $\int\phi_1\phi_2\,dz=0$.

Orthogonality also gives $P(\pm\infty)=0$. Differentiating (5),

$$U'(z)=-\frac{e^2A}{2\varepsilon}\left[\int_{-\infty}^{z}\phi_1\phi_2\,dz'-\int_z^\infty\phi_1\phi_2\,dz'\right]
=-\frac{e^2A}{\varepsilon}P(z),$$

because the second integral equals $-P(z)$. With $P'=\phi_1\phi_2$, integration by parts yields

$$\langle2|U|1\rangle=\int P'U\,dz=[PU]_{-\infty}^{\infty}-\int PU'\,dz
=\frac{e^2S}{\varepsilon}A. \tag{6}$$

$S$ vanishes only if $\phi_1\phi_2$ vanishes everywhere, which two bound states of one well do not allow. Hence $S>0$.

**Self-consistency.** The force $-eF$ corresponds to the potential energy $eFz$. With $z_{21}=\langle2|z|1\rangle$,

$$M=eFz_{21}+\frac{e^2S}{\varepsilon}A .$$

Insert this in (4) and multiply by the denominator:

$$\left[(\hbar\omega)^2-E_{21}^2\right]A=2\,\Delta N\,E_{21}eFz_{21}+\frac{2\,\Delta N\,e^2S}{\varepsilon}E_{21}A .$$

Moving the last term to the left gives

$$A=\frac{2\,\Delta N\,E_{21}\,eFz_{21}}{(\hbar\omega)^2-\tilde E^2}, \tag{7}$$

with $\tilde E$ from (2). For $N_1>N_2$ the added term is positive, so $\tilde E>E_{21}$.

**Absorbed power.** The summed electron displacement per unit area is $\int z\,\delta n\,dz=z_{21}A$. Its rate of change times $-eF$, averaged over a cycle with real amplitude $F$, is

$$W=-\tfrac12eF\omega z_{21}\,\mathrm{Im}A .$$

Causality replaces $\omega$ by $\omega+i0$. For $\omega>0$ this gives

$$\mathrm{Im}\frac1{(\hbar\omega+i0)^2-\tilde E^2}=-\frac{\pi}{2\tilde E}\,\delta(\hbar\omega-\tilde E).$$

Substituting (7), and using $\omega=\tilde E/\hbar$ at the line,

$$W=\frac{\pi}{2\hbar}\,\Delta N\,e^2F^2z_{21}^2E_{21}\,\delta(\hbar\omega-\tilde E). \tag{8}$$

At fixed $F$, the induced field moves the line and leaves its integrated strength unchanged.

## 4. Which field does the transition feel?

Integration by parts gives $\int P\,dz=-z_{21}$. The induced energy therefore rises across the layer by

$$U(\infty)-U(-\infty)=-\frac{e^2A}{\varepsilon}\int P\,dz=\frac{e^2Az_{21}}{\varepsilon}.$$

Spread this rise over a thickness $\ell$ and require that the resulting uniform field reproduce (6):

$$\frac{e^2Az_{21}}{\varepsilon\ell}\,z_{21}=\frac{e^2S}{\varepsilon}A
\quad\Longrightarrow\quad \ell=\frac{z_{21}^2}{S}. \tag{9}$$

Then $M=ez_{21}F_{\rm in}$ with $F_{\rm in}=F+eAz_{21}/(\varepsilon\ell)$. By (4), the response to $F_{\rm in}$ has its pole at $E_{21}$; by (7), the response to $F$ has its pole at $\tilde E$. A model that assigns a dielectric function to a layer of this thickness $\ell$ must use $E_{21}$ as its transition energy and let the boundary condition produce the shift. Spreading the same sheet response over another thickness, such as the well width, would change the shift. Using $\tilde E$ as the transition energy of the layer of thickness $\ell$ would count the added term in (2) twice.

For a harmonic well, $z_{21}^2=\hbar^2/(2mE_{21})$. Equation (2) with $S=z_{21}^2/\ell$ and $\Delta N=N$ becomes $\tilde E^2=E_{21}^2+\hbar^2e^2N/(\varepsilon m\ell)$, which is (1).

## 5. Infinite well and weak shifts

For hard walls at $0$ and $L$,

$$\phi_1\phi_2=\frac2L\sin\frac{\pi z}{L}\sin\frac{2\pi z}{L}
=\frac1L\left(\cos\frac{\pi z}{L}-\cos\frac{3\pi z}{L}\right),$$
$$P=\frac1\pi\left(\sin\frac{\pi z}{L}-\frac13\sin\frac{3\pi z}{L}\right).$$

The two sines are orthogonal and each squared sine integrates to $L/2$, so

$$S=\frac{L}{2\pi^2}\left(1+\frac19\right)=\frac{5L}{9\pi^2}. \tag{10}$$

With $E_{21}=3\pi^2\hbar^2/(2mL^2)$, the relative correction is

$$\frac{\tilde E^2}{E_{21}^2}-1=\frac{2\,\Delta N\,e^2S}{\varepsilon E_{21}}
=\frac{20\,m e^2\,\Delta N\,L^3}{27\pi^4\varepsilon\hbar^2}.$$

At fixed $\Delta N$ and with a flat well bottom it grows as $L^3$, so wide wells with small spacings are affected most in relative terms. At fixed total density the growth slows once the second subband begins to fill, because $\Delta N$ then falls. When the correction is small, expanding the square root gives $\tilde E-E_{21}\approx\Delta N\,e^2S/\varepsilon$.

## 6. More than two subbands

Let the ground subband alone be occupied, with density $N$. Write $\Delta_j=E_j-E_1$ for $j\ge2$, $P_j$ for the running integral of $\phi_1\phi_j$, and $S_{jk}=\int P_jP_k\,dz$. The steps of Section 3 give, without an external field,

$$\left[(\hbar\omega)^2-\Delta_j^2\right]A_j=2N\Delta_j\frac{e^2}{\varepsilon}\sum_kS_{jk}A_k .$$

Setting $A_j=\sqrt{\Delta_j}\,a_j$ and dividing by $\sqrt{\Delta_j}$ produces a symmetric eigenvalue problem with eigenvalue $(\hbar\omega)^2$ and matrix

$$K_{jk}=\Delta_j^2\delta_{jk}+\frac{2Ne^2}{\varepsilon}\sqrt{\Delta_j\Delta_k}\,S_{jk}. \tag{11}$$

For any real vector $x$, the second term contributes

$$\frac{2Ne^2}{\varepsilon}\int\Big(\sum_jx_j\sqrt{\Delta_j}P_j\Big)^2dz\ge0 .$$

By the min–max principle, adding such a matrix cannot lower any eigenvalue in the ordered list. The lowest eigenvalue also cannot exceed the diagonal element $K_{22}=\tilde E^2$. The lowest mode $\Omega$ therefore satisfies

$$E_{21}\le\Omega\le\tilde E .$$

In a symmetric well, transitions to even and odd subbands decouple. The same bounds then hold within the optically active odd block, whose lowest bare transition is $1\to2$.

## 7. Where the upward shift can fail

**Inversion.** For $N_2>N_1$, equation (2) gives a downward shift. If the correction exceeds $E_{21}^2$ in magnitude, $\tilde E^2$ is negative and the assumed stationary state is unstable within this model.

**Exchange in the response.** A local exchange potential $v_x(n)$ adds $(dv_x/dn)\,\delta n$ to the perturbation. Its matrix element is $XA$, with

$$X=\int\phi_1^2\phi_2^2\frac{dv_x}{dn}\,dz,\qquad
v_x=-\frac{e^2}{4\pi\varepsilon}\left(\frac{3n}{\pi}\right)^{1/3},\qquad
\frac{dv_x}{dn}=\frac{v_x}{3n}<0 .$$

The self-consistency step is unchanged except that $e^2S/\varepsilon$ becomes $e^2S/\varepsilon+X$:

$$\tilde E_x^2=E_{21}^2+2\,\Delta N\,E_{21}\left(\frac{e^2S}{\varepsilon}+X\right). \tag{12}$$

For fixed orbital shapes and a filled lowest subband, $X\propto N^{-2/3}$. The exchange correction $NX$ varies as $N^{1/3}$ and the Hartree correction as $N$, so exchange wins at low density in this approximation. Exchange also changes the static spacing, which can offset its effect in the response, so (12) alone does not settle the sign of the shift. The upward shift is proved here for the Hartree response only.

## 8. Worked example

A 10 nm GaAs well has barriers of 0.25 eV and donor sheets 15 nm to either side of its centre. It holds $1.0\times10^{12}$ cm$^{-2}$ electrons, all in the lowest subband. The mass is $0.067\,m_0$. The static potential uses relative permittivity 12.9. The response uses the high-frequency value 10.9, because the line lies well above the optical phonons. These parameters are rough typical values.

Solving the Schrödinger and Poisson equations together gives $E_{21}=85.75$ meV, $|z_{21}|=2.550$ nm and $S=0.7713$ nm. The Coulomb energy is $Ne^2S/\varepsilon=12.80$ meV, so

$$\frac{\tilde E^2}{E_{21}^2}-1=\frac{2\times12.80}{85.75}\approx0.299,\qquad
\tilde E\approx85.75\sqrt{1.299}\approx97.7\ \text{meV}.$$

The shift is 12.0 meV, slightly below the weak-shift estimate of 12.8 meV. The slab thickness is $\ell=2.550^2/0.7713\approx8.4$ nm. An infinite well of the same width has $S=0.563$ nm, so the hard-wall formula underestimates the Coulomb length here by about 27%.

With all subbands of the numerical box, the line is at 97.68 meV, or 12.69 µm; the bare spacing corresponds to 14.46 µm. Higher subbands lower the two-subband result by only 0.03 meV, in the direction required by Section 6.

An independent calculation propagated the nonlinear time-dependent Hartree equation after a weak uniform impulse, using the kernel in (5). In the two-subband space the dipole oscillated at 97.71 meV, the value given by (2). Without the induced potential it oscillated at 85.75 meV. With 30% of the electrons in subband 1 and 70% in subband 2, and the static potential held fixed, both the propagation and (2) gave 80.46 meV, below the bare spacing.

The choice of reference matters. The spacing of the empty well is 93.12 meV, so filling it lowers the static spacing by 7.4 meV. Between the donor sheets the Hartree energy obeys $U''=-e^2n/\varepsilon\le0$ and is symmetric, hence highest at the centre. There it raises the ground level, whose density peaks at the centre, more than the second level, whose density has a node there. Relative to the empty well, the line rises by only 4.6 meV.

| $N$ ($10^{12}$ cm$^{-2}$) | $E_{21}$ (meV) | $\tilde E$ (meV) | $\tilde E_x$ (meV) |
|---:|---:|---:|---:|
| 0.10 | 92.39 | 93.61 | 91.95 |
| 0.30 | 90.92 | 94.58 | 92.24 |
| 0.60 | 88.71 | 95.97 | 93.14 |
| 1.00 | 85.75 | 97.71 | 94.54 |

At the lowest density the line with exchange lies below $E_{21}$; at the other three it lies above. Exchange enters only the response here, not the static spacing. The last column therefore shows the size of the term $X$ in (12); it predicts neither the position of the line nor the sign of the shift in a real well. At the highest density this term reduces the shift from 12.0 to 8.8 meV.

## 9. Comparison with real wells

GaAs wells of this width do absorb in the mid-infrared. Of the corrections estimated here, the largest comes from the assumption of a single parabolic mass. To first order, a quartic kinetic term inside the well, with a gap of 1.5 eV, changes the spacing by −7.5 meV. It also spreads the transition energies by 3.3 meV across the Fermi sea, so real subbands are not quite parallel. Both sizes depend on how nonparabolicity is treated at the walls: an energy-dependent mass with the same gap gives only about −4 meV and 2 meV. A barrier mass of $0.092\,m_0$ changes $E_{21}$ by −3.1 meV, and static local exchange by about +2.0 meV. These three shifts are changes of the bare spacing; their effect on $S$ was not evaluated. They were estimated separately and need not add.

At 300 K, counting only the two subbands and not the states above the barrier, the upper subband holds 6.6% of the electrons. With $E_{21}$ and $S$ held fixed, the smaller $\Delta N$ lowers the line by 1.5 meV. Lattice dispersion raises it by about 0.3 meV. If the whole photon wavevector lay in the plane, which is the upper limit, it would spread the single-particle transition energies by about 0.5 meV to either side. The electrostatic kernel at that wavevector changes $S$ by −0.7%, but this is not a physical estimate, because retardation cannot be neglected there. The field beside the electron sheet is 0.07 MV/cm, and the second level lies 46 meV below the outer barrier. Correlation, image charges, interface roughness and radiative coupling are not included, and convergence of the static grid was checked only to 0.1 meV. The decimals above therefore serve to compare calculations made within the model on one grid; they do not predict a particular sample.

## 10. Implementation

1. Solve the static Hartree problem at the required density and populations. Take $E_{21}$ from that solution.
2. Accumulate $\phi_1\phi_2$ to obtain $P$, and confirm that $P$ returns to zero at the far boundary. A remainder signals lost orthogonality and corrupts $S$. The orbital signs do not matter.
3. Integrate $P^2$ and apply (2) with the permittivity at the line, not the static one.
4. To find how much other transitions move the line, diagonalise (11) and compare with (2). Equation (11) assumes that only the lowest subband is occupied.
5. At low density, do not rely on the sign of the Hartree shift. Equation (12) estimates exchange in the response only; a consistent calculation also includes exchange in the static spacing.

The numerical output below lists the remaining intermediate values.

## Calculated quantities

```
Well width 10.0 nm, barrier 0.250 eV, mass 0.067 m0
Donor planes at +-15.0 nm from the well centre
Relative permittivity: static 12.9, high-frequency 10.9
Sheet density 1.00e+12 cm^-2, Fermi energy 35.7 meV
Spacing of the empty well: 93.12 meV
Static Hartree spacing E21: 85.75 meV
Dipole length |z21|: 2.550 nm
Coulomb length S: 0.7713 nm
Infinite well, same width: S = 0.5629 nm
Effective slab thickness z21^2/S: 8.43 nm
Coulomb energy N e^2 S/eps: 12.80 meV
Ratio (E_res/E21)^2 - 1: 0.2987
Two-subband resonance, formula: 97.71 meV
Two-subband resonance, real time: 97.71 meV
Two-subband depolarisation shift: 11.97 meV
Dipole amplitude, real time / formula: 1.00001
No induced potential, real time: 85.75 meV
Inverted 30:70 populations, formula: 80.46 meV
Inverted 30:70 populations, real time: 80.46 meV
24 subbands, matrix: 97.68 meV; real time: 97.68 meV
All-subband resonance: 97.68 meV, shift 11.94 meV
Wavelength: bare 14.46 um, all-subband 12.69 um
Density series (two subbands; last column adds exchange kernel):
  N (1e12 cm^-2)  E21 (meV)  E_res (meV)  with exchange (meV)
      0.10          92.39       93.61          91.95
      0.30          90.92       94.58          92.24
      0.60          88.71       95.97          93.14
      1.00          85.75       97.71          94.54
Sizes of neglected effects at the example density:
Exchange kernel moves the line by -3.18 meV
  same line in real time: 94.54 meV
Static exchange changes E21 by +1.99 meV (first order)
300 K: upper-subband share 6.61 %
300 K: populations move the line by -1.50 meV
Gap used for nonparabolicity: 1.50 eV
Nonparabolicity: spacing -7.5 meV (first order)
Nonparabolicity: spread over Fermi sea 3.30 meV
Barrier mass 0.092 m0 changes E21 by -3.10 meV
LO phonon 36 meV: permittivity at the line 10.64
Lattice dispersion moves the line by +0.27 meV
Photon wavevector 1.63e-03 nm^-1 changes S by -0.69 %
Doppler half-spread at that wavevector: 0.47 meV
Field beside the electron sheet: 0.070 MV/cm
Second level below outer barrier by 46.4 meV
```
